# How Far Does an Adiabatic Estimate Overstate Filament Heating?: verification in Python

```python
# Result under test: a capacitor C at V0 discharges through R; a filament
# holding the share f of R has heat capacity Cth and relaxation time tau.
# Its heating power decays with tau_p = R*C/2. With x = tau/tau_p,
#   peak rise / adiabatic rise = x**(1/(1-x))   (1/e at x = 1),
# where the adiabatic rise is (filament energy)/Cth.
# SI units inside; engineering units in the printout.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, dblquad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import kv

# ---- inputs (material values are rough) ----
C, V0, R, tau = 1e-12, 2.0, 1e3, 10e-12
Rf = 200.0                      # filament resistance, ohm
length, radius = 10e-9, 10e-9   # filament, m
c_vol, T0 = 3e6, 300.0          # J/(m3 K), K
k_oxide, k_electrode = 1.0, 100.0   # W/(m K)
alpha = 5e-4                    # resistance coefficient, 1/K
g_ep = 1e18                     # electron-lattice coupling, W/(m3 K)
inductance, T_melt = 1e-9, 3000.0

# ---- derived quantities ----
f = Rf / R
area = np.pi * radius**2
volume = area * length
Cth = c_vol * volume
Rth = tau / Cth
tau_p = R * C / 2
x = tau / tau_p
P0 = f * V0**2 / R
E_total = C * V0**2 / 2
E_f = f * E_total
T_ad = E_f / Cth
T_steady = P0 * Rth


def peak_ratio(y):
    return np.exp(-1) if y == 1 else y**(1 / (1 - y))


def rise(t):
    return T_steady * (np.exp(-t / tau_p) - np.exp(-t / tau)) / (1 - x)


def running_adiabatic(t):
    return T_ad * (1 - np.exp(-t / tau_p))


t_peak = tau * np.log(1 / x) / (1 - x)
T_peak = T_ad * peak_ratio(x)


# ---- test: coupled circuit and heat equations, integrated directly ----
def integrate_cell(coefficient, t_end):
    # state: capacitor voltage (V), rise (K), heat in (pJ), heat out (pJ)
    def rhs(t, s):
        r_fil = Rf * (1 + coefficient * s[1])
        current = s[0] / (R - Rf + r_fil)
        p_in, p_out = current**2 * r_fil, s[1] / Rth
        return [-current / C, (p_in - p_out) / Cth,
                p_in * 1e12, p_out * 1e12]
    return solve_ivp(rhs, (0, t_end), [V0, 0, 0, 0], method="DOP853",
                     rtol=1e-9, atol=1e-10, dense_output=True)


run = integrate_cell(0.0, 20 * tau_p)
times = np.linspace(0, 200e-12, 20001)
numeric = run.sol(times)
assert np.max(np.abs(numeric[1] - rise(times))) < 1e-4 * T_peak
assert abs(numeric[1].max() / T_peak - 1) < 1e-5
assert abs(times[numeric[1].argmax()] - t_peak) < 0.1e-12
assert abs(run.y[2, -1] * 1e-12 / E_f - 1) < 1e-5
assert abs(run.y[3, -1] * 1e-12 / E_f - 1) < 1e-5
early = run.sol(0.01 * tau)
early_ratio = early[1] * Cth / (early[2] * 1e-12)
assert abs(early_ratio - (1 - 0.01 / 2)) < 1e-4


# ---- test: peak law for fast, equal and slow relaxation ----
def peak_by_integration(y):
    def rhs(s, u):
        return [np.exp(-s) - u[0] / y]

    def turning(s, u):
        return np.exp(-s) - u[0] / y
    turning.terminal = True
    turning.direction = -1
    out = solve_ivp(rhs, (0, 60), [0.0], events=turning,
                    rtol=1e-9, atol=1e-12)
    return out.y_events[0][0][0]


x_good = brentq(lambda y: peak_ratio(y) - 0.9, 1.5, 1e4)
for y in (0.02, 0.3, 1, 5.0, x_good):
    assert abs(peak_by_integration(y) / peak_ratio(y) - 1) < 1e-5

# brentq's default tolerance (2e-12 s) is coarse on this time scale: the
# search stops short of the true 10 % crossing, which is at 1.94 ps
t_ten = brentq(lambda t: running_adiabatic(t) / rise(t) - 1.1,
               1e-3 * tau, tau)
delivered = numeric[2][numeric[1].argmax()] * 1e-12
held = Cth * numeric[1].max()

# ---- test: uniformly heated rod with cold ends, series vs grid ----
k_fil = c_vol * length**2 / (np.pi**2 * tau)
n_in = 99
d = 1 / (n_in + 1)
lap = (np.diag(-2 * np.ones(n_in)) + np.diag(np.ones(n_in - 1), 1)
       + np.diag(np.ones(n_in - 1), -1)) / d**2
# time in units of tau; diffusivity set by tau and the length
operator = lap * (k_fil / c_vol) * tau / length**2
t_rod = np.linspace(0, 12, 601)
rod = solve_ivp(lambda t, u: operator @ u + np.exp(-x * t), (0, 12),
                np.zeros(n_in), method="Radau", jac=operator,
                t_eval=t_rod, rtol=1e-7, atol=1e-9)
rod_mid, rod_mean = rod.y[n_in // 2], rod.y.sum(axis=0) * d
n = np.arange(1, 400, 2)[:, None]
modes = (np.exp(-x * t_rod) - np.exp(-n**2 * t_rod)) / (n**2 - x)
sign = (-1.0)**((n - 1) // 2)
series_mid = (4 * sign / (n * np.pi) * modes).sum(axis=0)
series_mean = (8 / (n * np.pi)**2 * modes).sum(axis=0)
assert np.max(np.abs(rod_mid - series_mid)) < 1e-3
assert np.max(np.abs(rod_mean - series_mean)) < 1e-3


# ---- neglected: thermal contact resistance at both electrodes ----
def contact_tau(h):
    biot = h * length / (2 * k_fil)
    y = brentq(lambda q: q * np.sin(q) - biot * np.cos(q),
               1e-6, np.pi / 2)
    return c_vol * length**2 / (4 * k_fil * y**2)


def contact_tau_grid(h, cells=400):
    dz = length / cells
    inner = k_fil / dz
    end = 1 / (dz / (2 * k_fil) + 1 / h)
    diag = np.full(cells, 2 * inner)
    diag[0] = diag[-1] = inner + end
    scale = tau / (c_vol * dz)
    low = eigh_tridiagonal(diag * scale,
                           np.full(cells - 1, -inner * scale),
                           eigvals_only=True, select="i",
                           select_range=(0, 0))[0]
    return tau / low


contact_cases = []
for h in (1e9, 2e8):
    t_c = contact_tau(h)
    assert abs(contact_tau_grid(h) / t_c - 1) < 1e-3
    ratio = peak_ratio(t_c / tau_p)
    contact_cases.append((h, t_c, 1 / ratio, T_ad * ratio))

# ---- neglected: steady sideways loss into the oxide ----
# rise taken as uniform across the radius, which overstates this loss
s0 = np.pi * radius / length
slope = kv(1, s0) / kv(0, s0)
side = 2 * k_oxide * slope / (k_fil * s0)
m = 8000
ds = 20 / m
s = s0 + ds * np.arange(1, m)
bands = np.zeros((3, m - 1))
up, down = 1 / ds**2 + 1 / (2 * s * ds), 1 / ds**2 - 1 / (2 * s * ds)
bands[0, 1:], bands[1], bands[2, :-1] = up[:-1], -2 / ds**2 - 1, down[1:]
source = np.zeros(m - 1)
source[0] = -down[0]
u = solve_banded((1, 1), bands, source)
assert abs((3 - 4 * u[0] + u[1]) / (2 * ds) / slope - 1) < 1e-3
T_side = T_ad * peak_ratio(tau / (1 + side) / tau_p)

# ---- neglected: electrode heating (steady, uniform flux on a disk) ----
# Fourier's law only; ballistic carriers would add to this heating
R_spread = 8 / (3 * np.pi**2 * k_electrode * radius)
mean_inverse = dblquad(
    lambda phi, p: 2 * p / np.pi * (
        np.sqrt(1 - (p * np.sin(phi))**2) - p * np.cos(phi)),
    0, 1, 0, 2 * np.pi)[0]
R_quad = mean_inverse / (2 * np.pi * k_electrode * radius)
assert abs(R_quad / R_spread - 1) < 1e-5
T_electrode = 0.5 * T_peak / Rth * R_spread

# ---- neglected: resistance change, electron-lattice gap, others ----
T_feedback = integrate_cell(alpha, 200e-12).sol(times)[1].max()
T_gap = P0 / volume / g_ep
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
resistivity = Rf * area / length


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Capacitance", C * 1e12, "pF")
show("Initial voltage", V0, "V")
show("Total resistance", R / 1e3, "kohm")
show("Filament resistance", Rf, "ohm")
show("Filament length", length * 1e9, "nm")
show("Filament radius", radius * 1e9, "nm")
show("Volumetric heat capacity", c_vol / 1e6, "MJ/(m3 K)")
show("Bath temperature", T0, "K")
show("Thermal relaxation time tau", tau * 1e12, "ps")
show("Voltage decay time RC", R * C * 1e9, "ns")
show("Power decay time tau_p", tau_p * 1e9, "ns")
show("x = tau/tau_p", x, "(no unit)")
show("Stored energy", E_total * 1e12, "pJ")
show("Energy into filament", E_f * 1e12, "pJ")
show("Initial current", V0 / R * 1e3, "mA")
show("Initial filament power", P0 * 1e3, "mW")
show("Filament heat capacity", Cth * 1e18, "aJ/K")
show("Thermal resistance", Rth / 1e6, "K/uW", 4)
show("Adiabatic rise", T_ad, "K", 5)
show("Steady rise P0*Rth", T_steady, "K")
show("Peak rise", T_peak, "K")
show("Peak temperature", T0 + T_peak, "K")
show("Time of peak", t_peak * 1e12, "ps")
show("Peak/adiabatic", peak_ratio(x), "(no unit)")
show("Adiabatic overestimate factor", 1 / peak_ratio(x), "(no unit)")
show("Heat delivered by peak", delivered * 1e15, "fJ")
show("Heat still held at peak", held * 1e15, "fJ")
show("Running adiabatic still under 10 % too high at", t_ten * 1e12, "ps", 3)
show("tau for 90 % peak/adiabatic", x_good * tau_p * 1e9, "ns", 3)
for t in (1e-12, 1e-11, 1e-10, 1e-9):
    print(f"t = {t*1e12:.0f} ps: running adiabatic "
          f"{running_adiabatic(t):.1f} K, model {rise(t):.1f} K")
show("Rod: peak of mean rise", rod_mean.max() * T_steady, "K", 3)
show("Rod: peak of midpoint rise", rod_mid.max() * T_steady, "K", 3)
show("Filament conductivity implied by tau", k_fil, "W/(m K)", 3)
show("Filament resistivity", resistivity * 1e8, "uohm cm", 3)
for T in (T0, T0 + T_peak):
    show(f"Wiedemann-Franz conductivity at {T:.0f} K",
         lorenz * T / resistivity, "W/(m K)", 3)
show("All 1 kohm in filament: adiabatic rise", T_ad / f, "K", 3)
show("All 1 kohm in filament: peak rise", T_peak / f, "K", 3)
show("Hafnia melting point (rough input)", T_melt, "K", 1)
for h, t_c, factor, T_c in contact_cases:
    print(f"Contacts {h/1e9:.1f} GW/(m2 K): tau {t_c*1e12:.0f} ps, "
          f"overestimate {factor:.1f}, peak rise {T_c:.0f} K")
print(f"Side loss (oxide {k_oxide:.0f} W/(m K)): +{100*side:.0f} % "
      f"conductance, peak rise {T_side:.0f} K")
print(f"Electrode ({k_electrode:.0f} W/(m K)) steady heating: "
      f"{T_electrode:.0f} K")
print(f"Resistance coefficient {alpha:.0e} 1/K: "
      f"peak rise {T_feedback:.0f} K")
print(f"Electron-lattice gap without conduction at {g_ep:.0e} W/(m3 K): {T_gap:.0f} K")
print(f"Lead inductance {inductance*1e9:.0f} nH: "
      f"L/R = {inductance/R*1e12:.1f} ps")
show("Oxide field before switching", V0 / length / 1e8, "MV/cm", 2)
print("verified")
```

Output:

```
Capacitance: 1 pF
Initial voltage: 2 V
Total resistance: 1 kohm
Filament resistance: 200 ohm
Filament length: 10 nm
Filament radius: 10 nm
Volumetric heat capacity: 3 MJ/(m3 K)
Bath temperature: 300 K
Thermal relaxation time tau: 10 ps
Voltage decay time RC: 1 ns
Power decay time tau_p: 0.5 ns
x = tau/tau_p: 0.02 (no unit)
Stored energy: 2 pJ
Energy into filament: 0.4 pJ
Initial current: 2 mA
Initial filament power: 0.8 mW
Filament heat capacity: 9.425 aJ/K
Thermal resistance: 1.061 K/uW
Adiabatic rise: 42441 K
Steady rise P0*Rth: 848.8 K
Peak rise: 783.7 K
Peak temperature: 1084 K
Time of peak: 39.92 ps
Peak/adiabatic: 0.01847 (no unit)
Adiabatic overestimate factor: 54.16 (no unit)
Heat delivered by peak: 30.69 fJ
Heat still held at peak: 7.386 fJ
Running adiabatic still under 10 % too high at: 1.71 ps
tau for 90 % peak/adiabatic: 17.3 ns
t = 1 ps: running adiabatic 84.8 K, model 80.7 K
t = 10 ps: running adiabatic 840.4 K, model 530.4 K
t = 100 ps: running adiabatic 7693.3 K, model 709.1 K
t = 1000 ps: running adiabatic 36697.5 K, model 117.2 K
Rod: peak of mean rise: 645 K
Rod: peak of midpoint rise: 967 K
Filament conductivity implied by tau: 3.04 W/(m K)
Filament resistivity: 628 uohm cm
Wiedemann-Franz conductivity at 300 K: 1.17 W/(m K)
Wiedemann-Franz conductivity at 1084 K: 4.21 W/(m K)
All 1 kohm in filament: adiabatic rise: 2.12e+05 K
All 1 kohm in filament: peak rise: 3.92e+03 K
Hafnia melting point (rough input): 3e+03 K
Contacts 1.0 GW/(m2 K): tau 24 ps, overestimate 24.4, peak rise 1739 K
Contacts 0.2 GW/(m2 K): tau 83 ps, overestimate 8.6, peak rise 4946 K
Side loss (oxide 1 W/(m K)): +24 % conductance, peak rise 639 K
Electrode (100 W/(m K)) steady heating: 100 K
Resistance coefficient 5e-04 1/K: peak rise 962 K
Electron-lattice gap without conduction at 1e+18 W/(m3 K): 255 K
Lead inductance 1 nH: L/R = 1.0 ps
Oxide field before switching: 2 MV/cm
verified
```
